# Second-order Fröhlich shift of a moving electron near the phonon-emission threshold

An electron in the conduction band of a polar semiconductor deforms the lattice around it, and this lowers its energy by an amount that depends on its momentum. The problem is to find that dependence in second-order perturbation theory, and to see what happens when the electron becomes fast enough to emit a phonon.

The band is isotropic and parabolic with mass $m$. The crystal is a bulk one of volume $\Omega$, with one longitudinal optical (LO) branch of constant energy $\hbar\omega$. The Hamiltonian is

$$H=\frac{\mathbf p^2}{2m}+\sum_{\mathbf q}\hbar\omega\,a_{\mathbf q}^\dagger a_{\mathbf q}+\sum_{\mathbf q}\left(V_{\mathbf q}a_{\mathbf q}e^{i\mathbf q\cdot\mathbf r}+V_{\mathbf q}^*a_{\mathbf q}^\dagger e^{-i\mathbf q\cdot\mathbf r}\right),\qquad |V_{\mathbf q}|^2=\frac{C}{\Omega q^2}.$$

The zero-point energy is dropped. The form $1/q^2$ reflects the long-range field of the polar vibration. The temperature is zero until part (g).

## (a) The strength of the coupling

**Find $C$ from the static and high-frequency dielectric constants $\varepsilon_s$ and $\varepsilon_\infty$.**

Put two electrons at fixed positions $\mathbf r_1,\mathbf r_2$ and let $\rho_{\mathbf q}=e^{i\mathbf q\cdot\mathbf r_1}+e^{i\mathbf q\cdot\mathbf r_2}$. Completing the square for one mode gives

$$\hbar\omega a^\dagger a+V\rho a+V^*\rho^*a^\dagger=\hbar\omega\left(a^\dagger+\frac{V\rho}{\hbar\omega}\right)\left(a+\frac{V^*\rho^*}{\hbar\omega}\right)-\frac{|V|^2|\rho|^2}{\hbar\omega}.$$

The shifted operators obey the same commutation rule as $a,a^\dagger$, so the first term has lowest value zero. Since $|\rho_{\mathbf q}|^2=2+2\cos\mathbf q\cdot(\mathbf r_1-\mathbf r_2)$, the part of the energy that depends on the distance $r$ is

$$U(r)=-\frac{2C}{\hbar\omega}\int\frac{d^3q}{(2\pi)^3}\frac{\cos\mathbf q\cdot\mathbf r}{q^2}
=-\frac{2C}{\hbar\omega}\,\frac{1}{2\pi^2}\int_0^\infty\frac{\sin qr}{qr}\,dq=-\frac{2C}{\hbar\omega}\,\frac1{4\pi r}.$$

With the ions frozen, the charges repel with energy $e^2/(4\pi\varepsilon_0\varepsilon_\infty r)$. With the ions relaxed, $\varepsilon_s$ replaces $\varepsilon_\infty$. The lattice supplies the difference, $U=-\frac{e^2}{4\pi\varepsilon_0r}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right)$, and therefore

$$C=\frac{e^2\hbar\omega}{2\varepsilon_0}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right).$$

Define $k_0=\sqrt{2m\omega/\hbar}$, the wavenumber at which the kinetic energy equals $\hbar\omega$, and the dimensionless Fröhlich constant

$$\alpha=\frac{e^2k_0}{8\pi\varepsilon_0\hbar\omega}\left(\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}\right),\qquad\text{so that}\qquad C=\frac{4\pi\alpha(\hbar\omega)^2}{k_0}.$$

## (b) From the perturbation sum to one integral

**Write the second-order shift $\Delta(k)$ of an electron with wavevector $\mathbf k$ and no phonons, and do the angular integral. For which $k$ is the sum free of vanishing denominators?**

The coupling changes the phonon number by one, so the first-order shift is zero. In second order the electron goes to $\mathbf k-\mathbf q$ with one phonon $\mathbf q$ present, and

$$\Delta=-\sum_{\mathbf q}\frac{|V_{\mathbf q}|^2}{\hbar\omega+\hbar^2(\mathbf k-\mathbf q)^2/2m-\hbar^2k^2/2m}.$$

Let $\mathbf x=\mathbf k/k_0$, $\mathbf y=\mathbf q/k_0$ and $\delta=\Delta/\hbar\omega$. Because $\hbar^2k_0^2/2m=\hbar\omega$, the denominator is $\hbar\omega(1+y^2-2\mathbf x\cdot\mathbf y)$. The prefactor is $\frac{1}{(2\pi)^3}\cdot4\pi\alpha=\frac{\alpha}{2\pi^2}$, all powers of $k_0$ cancelling:

$$\delta=-\frac{\alpha}{2\pi^2}\int\frac{d^3y}{y^2\,(1+y^2-2\mathbf x\cdot\mathbf y)}.$$

With $\mu$ the cosine of the angle between $\mathbf x$ and $\mathbf y$, the bracket equals $(y-x\mu)^2+1-x^2\mu^2\ge1-x^2$. It is positive for every $\mathbf y$ if $x<1$. At $x=1$ it vanishes at $\mathbf y=\mathbf x$, where the electron hands all its kinetic energy to the phonon. This is the emission threshold.

For $x<1$, $d^3y=2\pi y^2\,dy\,d\mu$ cancels the factor $1/y^2$, and

$$\int_{-1}^{1}\frac{d\mu}{1+y^2-2xy\mu}=\frac1{2xy}\ln\frac{1+y^2+2xy}{1+y^2-2xy},$$

$$\delta=-\frac{\alpha}{2\pi x}J(x),\qquad J(x)=\int_0^\infty\frac{dy}{y}\ln\frac{1+y^2+2xy}{1+y^2-2xy}.$$

## (c) The closed form

**Evaluate $J(x)$ for $0\le x<1$. Find the shift at threshold and the effective mass at small momentum.**

Differentiate with respect to $x$, which removes the logarithm and the factor $1/y$:

$$J'(x)=\int_0^\infty dy\left[\frac{2}{1+y^2+2xy}+\frac{2}{1+y^2-2xy}\right].$$

Replacing $y$ by $-y$ in the first term turns it into the second term taken over negative $y$. The two join into one integral over the whole line:

$$J'(x)=2\int_{-\infty}^{\infty}\frac{dy}{(y-x)^2+1-x^2}=\frac{2\pi}{\sqrt{1-x^2}}.$$

At $x=0$ the logarithm vanishes, so $J(0)=0$ and $J(x)=2\pi\arcsin x$. Hence

$$\boxed{\Delta(k)=-\alpha\hbar\omega\,\frac{\arcsin(k/k_0)}{k/k_0}},\qquad k<k_0.$$

At threshold the integrand of $J$ has a logarithmic singularity at $y=1$, which is integrable. The shift therefore stays finite: $\Delta(k_0)=-\frac{\pi}{2}\alpha\hbar\omega$.

For small $x$, $\arcsin x=x+x^3/6+\dots$ gives $\delta=-\alpha(1+x^2/6+\dots)$. The band energy in units of $\hbar\omega$ is then

$$\epsilon(x)=x^2+\delta=-\alpha+\left(1-\frac{\alpha}{6}\right)x^2+\dots$$

The slow electron is lowered by $\alpha\hbar\omega$ and has mass $m/(1-\alpha/6)$. It is heavier because the lattice deformation moves with it.

## (d) The slope at threshold

**Find $d\delta/dx$ and its behaviour as $x\to1$ from below. Which intermediate states are responsible?**

The quotient rule gives

$$\frac{d\delta}{dx}=-\alpha\left[\frac{1}{x\sqrt{1-x^2}}-\frac{\arcsin x}{x^2}\right].$$

The second term tends to the finite value $\pi\alpha/2$. In the first, $1-x^2=(1-x)(1+x)\approx2(1-x)$, so

$$\frac{d\delta}{dx}\approx-\frac{\alpha}{\sqrt{2(1-x)}}\to-\infty .$$

The shift reaches a finite value with a vertical tangent.

To find the origin, use the wavevector of the electron in the intermediate state, $\mathbf z=\mathbf x-\mathbf y$. The denominator becomes $z^2+s^2$ with $s^2=1-x^2$:

$$\delta=-\frac{\alpha}{2\pi^2}\int\frac{d^3z}{|\mathbf x-\mathbf z|^2\,(z^2+s^2)}.$$

Differentiating $1/(z^2+1-x^2)$ with respect to $x$ gives $2x/(z^2+s^2)^2$. As $s\to0$ this is concentrated at $z\sim s$, where $|\mathbf x-\mathbf z|^2$ may be replaced by $x^2$. The remaining integral, by parts, is

$$\int\frac{d^3z}{(z^2+s^2)^2}=4\pi\int_0^\infty\frac{z^2dz}{(z^2+s^2)^2}=4\pi\cdot\frac12\int_0^\infty\frac{dz}{z^2+s^2}=\frac{\pi^2}{s}.$$

The contribution to the slope is $-\frac{\alpha}{2\pi^2}\cdot2x\cdot\frac1{x^2}\cdot\frac{\pi^2}{s}=-\frac{\alpha}{x\sqrt{1-x^2}}$, the singular term found above. The divergence comes from virtual processes that leave the electron nearly at rest.

Numerical quadrature of this denominator term over $z<0.1$ shows the change of character. It supplies 0.70 % of the total slope at $x=0.5$, but 98.4 % at $x=1-10^{-6}$. The derivative of $1/|\mathbf x-\mathbf z|^2$ over the same region has the opposite sign; including it changes the first figure to $-1.4$ % and leaves the second at 98.4 %.

The factor $1/q^2$ entered only through its value at $\mathbf q=\mathbf k$. In three dimensions, with a parabolic band and a dispersionless phonon, another coupling that is smooth and nonzero there gives the same inverse square root with a different coefficient.

## (e) Above threshold

**Continue the result to $x>1$. Is the slope singular from this side too, and how fast does the electron emit phonons?**

Replace the denominator $D$ by $D-i\eta$ with $\eta\to0^+$. The real part of $J$ then contains the logarithm of the absolute value, and its derivative is a principal-value integral. With $c^2=x^2-1$ and $u=y-x$,

$$\mathrm{Re}\,J'(x)=2\,\mathrm P\!\!\int_{-\infty}^{\infty}\frac{du}{u^2-c^2}=\frac1c\left[\ln\left|\frac{u-c}{u+c}\right|\right]_{-\infty}^{\infty}=0.$$

The logarithmic divergences on the two sides of each pole cancel. So $\mathrm{Re}\,J$ keeps its threshold value $\pi^2$, and

$$\mathrm{Re}\,\delta=-\frac{\pi\alpha}{2x},\qquad \frac{d\,\mathrm{Re}\,\delta}{dx}=+\frac{\pi\alpha}{2x^2}.$$

From above the slope is finite. The divergence is one-sided.

For the imaginary part, $1+y^2-2xy$ is negative between $y_\pm=x\pm\sqrt{x^2-1}$. There its logarithm has imaginary part $-\pi$, and it enters $J$ with a minus sign. Since $y_+y_-=1$ and $y_+=e^{\operatorname{arccosh}x}$,

$$\mathrm{Im}\,J=\pi\ln\frac{y_+}{y_-}=2\pi\operatorname{arccosh}x,\qquad \mathrm{Im}\,\delta=-\alpha\frac{\operatorname{arccosh}x}{x}.$$

The amplitude varies as $e^{-i\omega(x^2+\delta)t}$, so the probability decays at the emission rate

$$\Gamma=-2\omega\,\mathrm{Im}\,\delta=2\alpha\omega\,\frac{\operatorname{arccosh}x}{x}.$$

Just above threshold it grows as $2\alpha\omega\sqrt{2(x-1)}$. The square root that bends the energy below threshold becomes a decay rate above it.

## (f) Where second order fails

**Show that the second-order band has a maximum below $k_0$, decide whether to believe it, and find what replaces the divergence when the energy denominator is made self-consistent.**

The band slope is $d\epsilon/dx=2x+d\delta/dx$. However small $\alpha$ is, the negative divergence wins close to threshold. At leading order the slope vanishes when $2=\alpha/\sqrt{1-x^2}$, that is at $1-x^2=\alpha^2/4$. Between this point and $k_0$ the group velocity is negative.

The expansion fails before that. It uses unperturbed energies in a denominator whose smallest value is $1-x^2$. The coupling lowers the moving electron by about $\pi\alpha/2$ near threshold, and the electron at rest left after emission by $\alpha$. The denominator is thus wrong by about $(\pi/2-1)\alpha$, and second order requires

$$1-x^2\gg\left(\frac{\pi}{2}-1\right)\alpha .$$

For weak coupling the maximum violates this, so it is an artefact.

An improved approximation, still with at most one phonon, uses the corrected energy $x^2+\delta$ for the initial state and lowers every one-phonon state by $\alpha$. The denominator is then

$$1-\alpha+(\mathbf x-\mathbf y)^2-x^2-\delta=a^2+y^2-2\mathbf x\cdot\mathbf y,\qquad a^2=1-\alpha-\delta.$$

Substituting $\mathbf y=a\mathbf y'$ multiplies the integral of part (b) by $a^3/a^4=1/a$ and replaces $x$ by $x/a$. With the result of part (c),

$$\delta=-\frac{\alpha}{a}\,\frac{\arcsin(x/a)}{x/a}=-\frac{\alpha}{x}\arcsin\frac{x}{\sqrt{1-\alpha-\delta}} .$$

At $x\to0$ this gives $\delta=-\alpha$, consistent with the lowering assumed.

At $x=1$ consider $f(\delta)=\delta+\alpha\arcsin(1/a)$, which increases with $\delta$. Since $f(-\alpha)=\alpha(\pi/2-1)>0$, the root lies below $-\alpha$. Then $a>1$, the argument of the arcsine is below one, and the slope is finite.

The argument reaches one later, when $a=x$. This means $\epsilon=1-\alpha$, the energy of an electron at rest plus a free phonon. Setting $\delta=-\pi\alpha/2x$ gives the end point $x_c$:

$$x_c^3-(1-\alpha)x_c=\frac{\pi\alpha}{2}.$$

To find the slope there, let $w^2=a^2-x^2=1-\alpha-\epsilon$ and use $\arcsin(x/a)=\pi/2-\arctan(w/x)$. The equation for $\epsilon=x^2+\delta$ becomes

$$-w^2=F(x)+\frac{\alpha}{x}\arctan\frac wx,\qquad F(x)=x^2-1+\alpha-\frac{\pi\alpha}{2x}.$$

Near $x_c$, where $F=0$, the term linear in $w$ dominates $w^2$. Hence $w\approx x_c^2F'(x_c)(x_c-x)/\alpha$, and $\epsilon=1-\alpha-w^2$ approaches its end quadratically. The band meets the continuum with zero slope, and beyond $x_c$ the equation has no real solution. States with two or more phonons are left out, so this is not the exact polaron band.

## (g) Numbers for a polar channel

**Take $m=0.067\,m_0$, $\hbar\omega=36$ meV, $\varepsilon_\infty=10.9$ and $\varepsilon_s=12.9$, rough typical values for an n-type GaAs channel. How large are the shift and the change of velocity, and would the threshold structure survive in a device?**

The definitions give $k_0=0.2516$ nm$^{-1}$ and $\alpha=0.0716$. The shift at rest is $-0.07157\times36=-2.58$ meV ($-4.13\times10^{-22}$ J). At threshold it is $\pi/2$ times larger, $-4.05$ meV ($-6.48\times10^{-22}$ J). The mass rises to $0.067/(1-0.0119)=0.0678\,m_0$.

The group velocity is $v=\frac{v_0}{2}\frac{d\epsilon}{dx}$, with $v_0=\hbar k_0/m=4.347\times10^7$ cm/s. At $x=0.99$, for example, $\arcsin x=1.429$ and $\sqrt{1-x^2}=0.1411$. The shift is $-2.577\times1.429/0.99=-3.72$ meV. The slope is $-0.07157\,(7.160-1.458)=-0.408$, so $v=2.174\,(1.980-0.408)=3.42$ in units of $10^7$ cm/s.

The table compares second order (2) with the self-consistent equation (sc), solved by bracketed root finding and differentiated by central differences. Shifts are in meV, velocities in $10^7$ cm/s.

| $k/k_0$ | $\Delta_2$ | $v_2$ | $\Delta_{sc}$ | $v_{sc}$ |
|---|---|---|---|---|
| 0.5 | −2.70 | 2.14 | −2.69 | 2.14 |
| 0.9 | −3.21 | 3.73 | −3.16 | 3.76 |
| 0.99 | −3.72 | 3.42 | −3.53 | 3.86 |
| 0.999 | −3.94 | 1.10 | −3.61 | 3.78 |
| 0.9999 | −4.01 | −6.41 | −3.61 | 3.77 |

Up to $0.9k_0$ the tabulated shifts agree within 2 % and the velocities within 1 %. The second-order maximum lies at $0.99942\,k_0$, only 0.04 meV of kinetic energy below threshold. The denominator error, $0.571\times0.0716\times36\approx1.5$ meV, is far larger. The self-consistent band passes $k_0$ smoothly and ends at $1.019\,k_0$. At $1.2k_0$ the second-order emission rate is 4.06 ps$^{-1}$.

At temperature $T$ the phonon occupation is $N=1/(e^{\hbar\omega/k_BT}-1)$. The emission terms gain a factor $1+N$, and absorption adds terms proportional to $N$ with denominator $y^2+2\mathbf x\cdot\mathbf y-1$. Their real part is proportional to

$$\mathrm P\!\!\int_0^\infty\frac{dy}{y}\ln\left|\frac{y^2+2xy-1}{y^2-2xy-1}\right|.$$

Under $y\to1/y$ the measure is unchanged and the ratio inverts, so the integral equals its own negative and vanishes. Absorption leaves a broadening. The logarithm's imaginary part is nonzero between $\sqrt{x^2+1}\mp x$, and the steps of part (e) give $\hbar\Gamma_{abs}=2\alpha N\hbar\omega\operatorname{arcsinh}(x)/x$.

At 300 K, $N=0.331$. The second-order threshold shift becomes $-5.4$ meV and the broadening at $k_0$ is 1.5 meV. At 77 K they are $-4.07$ meV and 0.02 meV.

Consider a GaAs layer 100 nm thick with $10^{16}$ electrons per cm³ in a field $\mathcal E=1$ kV/cm. For a field along the motion, the emission denominator drifts at the rate $e\mathcal E\hbar q/m\approx e\mathcal Ev_0$, which blurs the threshold over about $\sqrt{\hbar e\mathcal Ev_0}=5.3$ meV. For a field across the motion the scale is $(\hbar^2e^2\mathcal E^2/2m)^{1/3}=1.8$ meV, the energy gained over the length at which it equals the confinement energy. The lowest subband spacing for hard walls, $3\pi^2\hbar^2/2mL^2$, is 1.7 meV. Confinement does not blur the threshold but splits it into one threshold per subband, each with a weak logarithmic divergence of the second-order shift. The field scales are as large as or larger than the 1.5 meV denominator error, which sets the energy range below threshold where second order fails, so the model gives no reason to expect a resolved cusp, even at 77 K with the same field. Nonparabolicity, from $E(1+bE)=\hbar^2k^2/2m$ with $b=(1-m/m_0)^2/E_g$ and gap $E_g=1.42$ eV, lowers the band energy at $k_0$ by 0.8 meV.

These device values are mild. Short transistor channels can be near 10 nm thick, with fields of order 100 kV/cm. By the same formulas the subband spacing grows a hundredfold to about 170 meV, and the field scale grows tenfold to about 53 meV along the motion, or by $100^{2/3}$ to about 38 meV across it, at least as large as the phonon energy. The bulk, field-free formula does not apply there. It is meant for thick, lightly doped layers in weak fields, at temperatures with $k_BT\ll\hbar\omega$, and for electrons well below threshold. Screening by the carriers is left out. A static Debye estimate for $10^{16}$ electrons per cm³ lowers the shift at $0.5k_0$ by about 9 % at 300 K (12 % for the emission term alone, since the screened absorption term no longer has zero real part) and 21 % at 77 K. This is a rough upper estimate. The plasmon energy, about 4 meV, lies far below $\hbar\omega$, and screening the coupling at the phonon frequency instead changes the shift by only about 1 %. Pauli blocking is also left out: at 77 K and this density the states near the band bottom, which cause the cusp, are about 16 % occupied.

Numerical values quoted here were computed with a short program.
